# Finding an Ion-Etch Threshold from Two Yields under a Square-Root Law: verification in Python

```python
"""
Result under test: if the ion-enhanced etch yield obeys
    Y(E) = A (sqrt(E) - sqrt(Eth))  above threshold, and 0 below,
then yields of 0.4 at 100 eV and 0.8 at 256 eV imply Eth = 16 eV.

Symbols: Y   substrate atoms removed per ion
         E   ion impact energy (eV)
         Eth threshold energy (eV)
         A   slope of the yield against sqrt(E) (eV^-1/2)
The rival law Y = C sqrt(E - Eth), the effect of yield errors and
four neglected effects of assumed size are examined for the same data.
All parameters are round model values.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import brentq


def law_difference(energy, slope, threshold):
    """Yield proportional to the difference of square roots."""
    return slope * max(np.sqrt(energy) - np.sqrt(threshold), 0.0)


def law_excess(energy, slope, threshold):
    """Yield proportional to the root of the excess energy."""
    return slope * np.sqrt(max(energy - threshold, 0.0))


def root_of_threshold(x1, y1, x2, y2):
    """Intercept of the line through (x, Y), with x = sqrt(E)."""
    return (y2 * x1 - y1 * x2) / (y2 - y1)


def threshold_excess(e1, y1, e2, y2):
    """Threshold of the rival law from two points."""
    return (y2**2 * e1 - y1**2 * e2) / (y2**2 - y1**2)


def search_threshold(law, e1, y1, e2, y2):
    """Root search on the yield ratio, using only the law itself."""
    def mismatch(threshold):
        return (law(e2, 1.0, threshold)
                - y2 / y1 * law(e1, 1.0, threshold))
    return brentq(mismatch, 0.0, e1, xtol=1e-12, rtol=1e-13)


E1, Y1, E2, Y2 = 100.0, 0.4, 256.0, 0.8
x1, x2 = np.sqrt(E1), np.sqrt(E2)
s = root_of_threshold(x1, Y1, x2, Y2)
Eth = s**2
A = (Y2 - Y1) / (x2 - x1)

# Main result: closed formula against root search, and the claim itself.
Eth_search = search_threshold(law_difference, E1, Y1, E2, Y2)
assert abs(Eth - Eth_search) < 1e-8
assert abs(Eth_search - 16.0) < 1e-8
assert abs(law_difference(E1, A, Eth_search) - Y1) < 1e-9
assert abs(law_difference(E2, A, Eth_search) - Y2) < 1e-9

# Rival law for the same data.
Eth_rival = threshold_excess(E1, Y1, E2, Y2)
Eth_rival_search = search_threshold(law_excess, E1, Y1, E2, Y2)
assert abs(Eth_rival - Eth_rival_search) < 1e-8
C = Y1 / np.sqrt(E1 - Eth_rival)
assert abs(law_excess(E2, C, Eth_rival) - Y2) < 1e-12

# Both formulas on random data that allow a positive threshold.
rng = np.random.default_rng(12)
for _ in range(200):
    ea = rng.uniform(40, 200)
    eb = ea * rng.uniform(1.3, 4)
    ya = rng.uniform(0.1, 1)
    yb = ya * np.sqrt(eb / ea) * rng.uniform(1.05, 3)
    found = search_threshold(law_difference, ea, ya, eb, yb)
    formula = root_of_threshold(np.sqrt(ea), ya, np.sqrt(eb), yb)**2
    assert abs(found - formula) < 1e-7
    found = search_threshold(law_excess, ea, ya, eb, yb)
    assert abs(found - threshold_excess(ea, ya, eb, yb)) < 1e-7

# Uniqueness: the yield ratio rises steadily with the threshold.
trial = np.linspace(0.0, 0.99 * E1, 2000)
ratios = np.array([law_difference(E2, 1, t) / law_difference(E1, 1, t)
                   for t in trial])
assert np.all(np.diff(ratios) > 0)
assert abs(ratios[0] - np.sqrt(E2 / E1)) < 1e-12

# A yield ratio that is too small gives a false threshold on squaring.
Y2_low = 0.6
s_low = root_of_threshold(x1, Y1, x2, Y2_low)
false_threshold = s_low**2
slope_low = Y1 / (x1 - np.sqrt(false_threshold))
Y2_false = law_difference(E2, slope_low, false_threshold)
assert Y2_low / Y1 < np.sqrt(E2 / E1) and s_low < 0
assert np.all(ratios > Y2_low / Y1)
assert abs(Y2_false - Y2_low) > 0.05

# A law linear in E has no positive threshold for these data.
line_slope, line_offset = np.polyfit([E1, E2], [Y1, Y2], 1)
linear_intercept = -line_offset / line_slope
assert linear_intercept < 0

# Predictions for a third measurement.
E3 = 36.0
Y3 = law_difference(E3, A, Eth)
Y3_rival = law_excess(E3, C, Eth_rival)
assert Y3 > Y3_rival

# Yield errors: linear propagation against random sampling.
gain = 2 * s * Y1 * Y2 * (x2 - x1) / (Y2 - Y1)**2


def sample_yields(relative_error, count=200000):
    noise = rng.standard_normal((2, count))
    return (Y1 * (1 + relative_error * noise[0]),
            Y2 * (1 + relative_error * noise[1]))


small = 0.005
ya, yb = sample_yields(small)
spread_small = np.std(root_of_threshold(x1, ya, x2, yb)**2)
assert abs(spread_small / (gain * small * np.sqrt(2)) - 1) < 0.01

rel_error = 0.05
sigma_Eth = gain * rel_error * np.sqrt(2)
ya, yb = sample_yields(rel_error)
spread_Eth = np.std(root_of_threshold(x1, ya, x2, yb)**2)
# At 5 % the curvature of the formula matters at the level of percents.
assert abs(spread_Eth / sigma_Eth - 1) < 0.10
spread_rival = np.std(threshold_excess(E1, ya, E2, yb))
slopes = (yb - ya) / (x2 - x1)
spread_Y3 = np.std(ya + slopes * (np.sqrt(E3) - x1))

# A common scale error cancels from the threshold, not from the slope.
scale = 1.2
Eth_scaled = search_threshold(law_difference, E1, scale * Y1,
                              E2, scale * Y2)
A_scaled = scale * Y1 / (x1 - np.sqrt(Eth_scaled))
assert abs(Eth_scaled - Eth) < 1e-8
assert abs(A_scaled / A - scale) < 1e-8

# Neglected effect 1: plasma potential left out of the quoted energy.
offset = 15.0
Eth_offset = search_threshold(law_difference, E1 + offset, Y1,
                              E2 + offset, Y2)

# Neglected effect 2: etching that needs no ions.
background = 0.02
Eth_background = search_threshold(law_difference, E1, Y1 - background,
                                  E2, Y2 - background)

# Neglected effect 3: finite reactant supply.
flux_ratio, sticking, reactant_per_atom = 100.0, 0.5, 2.0
supply = sticking * flux_ratio
intrinsic, coverage = [], []
for measured in (Y1, Y2):
    y0 = 1 / (1 / measured - reactant_per_atom / supply)

    def coverage_rate(time, theta, y0=y0):
        return supply * (1 - theta) - reactant_per_atom * y0 * theta

    run = solve_ivp(coverage_rate, (0, 2), [0.0], method="LSODA",
                    rtol=1e-9, atol=1e-11)
    theta_end = run.y[0, -1]
    assert run.success and abs(y0 * theta_end - measured) < 1e-6
    intrinsic.append(y0)
    coverage.append(theta_end)
Eth_supply = search_threshold(law_difference, E1, intrinsic[0],
                              E2, intrinsic[1])

# Neglected effect 4: sinusoidal modulation of the ion energy.
width = 40.0
phase = 2 * np.pi * (np.arange(4000) + 0.5) / 4000
mean_roots = []
for energy in (E1, E2):
    energies = energy + width / 2 * np.cos(phase)
    assert energies.min() > Eth
    mean_root = np.mean(np.sqrt(energies))
    series = np.sqrt(energy) * (1 - width**2 / (64 * energy**2))
    drop = np.sqrt(energy) - mean_root
    # The next term of the series is of relative order (width/energy)^2.
    assert abs((np.sqrt(energy) - series) / drop - 1) < 0.05
    mean_roots.append(mean_root)
Eth_width = root_of_threshold(mean_roots[0], Y1, mean_roots[1], Y2)**2

shifts = {
    "energy offset": Eth_offset - Eth,
    "ion-free background": Eth_background - Eth,
    "finite reactant supply": Eth_supply - Eth,
    "ion-energy modulation": Eth_width - Eth,
}
largest = max(shifts, key=lambda name: abs(shifts[name]))
assert largest == "energy offset"

print(f"first point: energy {E1:.0f} eV, yield {Y1:.1f} atoms/ion")
print(f"second point: energy {E2:.0f} eV, yield {Y2:.1f} atoms/ion")
print(f"square roots of energies: {x1:.1f} and {x2:.1f} eV^1/2")
print(f"slope A: {A:.5f} eV^-1/2")
print(f"square root of threshold: {s:.3f} eV^1/2")
print(f"threshold from formula: {Eth:.3f} eV")
print(f"threshold from root search: {Eth_search:.3f} eV")
print(f"yield ratio of data: {Y2 / Y1:.2f} (no unit)")
print(f"least ratio for a threshold: {np.sqrt(E2 / E1):.2f} (no unit)")
print(f"trap: second yield changed to {Y2_low:.1f} atoms/ion")
print(f"trap: signed intercept {s_low:.2f} eV^1/2")
print(f"trap: false threshold {false_threshold:.2f} eV")
print(f"trap: second yield it predicts {Y2_false:.2f} atoms/ion")
print(f"rival law: threshold {Eth_rival:.2f} eV")
print(f"rival law: slope C {C:.5f} eV^-1/2")
print(f"law linear in E: intercept {linear_intercept:.1f} eV")
print(f"third measurement: energy {E3:.0f} eV")
print(f"third yield, stated law: {Y3:.3f} atoms/ion")
print(f"third yield, rival law: {Y3_rival:.3f} atoms/ion")
print(f"independent yield error: {100 * rel_error:.0f} %")
print(f"threshold error, linear formula: {sigma_Eth:.2f} eV")
print(f"threshold spread, sampling: {spread_Eth:.1f} eV")
print(f"rival threshold spread, sampling: {spread_rival:.1f} eV")
print(f"third-yield spread, stated law: {spread_Y3:.3f} atoms/ion")
print(f"common yield scale factor: {scale:.1f} (no unit)")
print(f"threshold after common scaling: {Eth_scaled:.3f} eV")
print(f"slope A after common scaling: {A_scaled:.5f} eV^-1/2")
print(f"assumed energy offset: {offset:.0f} eV")
print(f"threshold with offset: {Eth_offset:.1f} eV")
print(f"assumed ion-free background: {background:.2f} atoms/ion")
print(f"threshold with background removed: {Eth_background:.1f} eV")
print(f"neutral-to-ion flux ratio R: {flux_ratio:.0f} (no unit)")
print(f"sticking probability S: {sticking:.1f} (no unit)")
print(f"reactant atoms per removed atom c: {reactant_per_atom:.0f}")
print(f"coverages: {coverage[0]:.3f} and {coverage[1]:.3f} (no unit)")
print(f"saturated yields: {intrinsic[0]:.4f}, {intrinsic[1]:.4f} atoms/ion")
print(f"threshold for saturated surface: {Eth_supply:.1f} eV")
print(f"assumed full energy width W: {width:.0f} eV")
print(f"mean roots: {mean_roots[0]:.4f}, {mean_roots[1]:.4f} eV^1/2")
print(f"threshold with energy modulation: {Eth_width:.2f} eV")
for name, shift in shifts.items():
    print(f"threshold shift, {name}: {shift:+.2f} eV")
print(f"largest of these shifts: {largest}")
print("finished without a failed check")
```

Running it gives:

```
first point: energy 100 eV, yield 0.4 atoms/ion
second point: energy 256 eV, yield 0.8 atoms/ion
square roots of energies: 10.0 and 16.0 eV^1/2
slope A: 0.06667 eV^-1/2
square root of threshold: 4.000 eV^1/2
threshold from formula: 16.000 eV
threshold from root search: 16.000 eV
yield ratio of data: 2.00 (no unit)
least ratio for a threshold: 1.60 (no unit)
trap: second yield changed to 0.6 atoms/ion
trap: signed intercept -2.00 eV^1/2
trap: false threshold 4.00 eV
trap: second yield it predicts 0.70 atoms/ion
rival law: threshold 48.00 eV
rival law: slope C 0.05547 eV^-1/2
law linear in E: intercept -56.0 eV
third measurement: energy 36 eV
third yield, stated law: 0.133 atoms/ion
third yield, rival law: 0.000 atoms/ion
independent yield error: 5 %
threshold error, linear formula: 6.79 eV
threshold spread, sampling: 6.5 eV
rival threshold spread, sampling: 10.4 eV
third-yield spread, stated law: 0.043 atoms/ion
common yield scale factor: 1.2 (no unit)
threshold after common scaling: 16.000 eV
slope A after common scaling: 0.08000 eV^-1/2
assumed energy offset: 15 eV
threshold with offset: 24.9 eV
assumed ion-free background: 0.02 atoms/ion
threshold with background removed: 18.5 eV
neutral-to-ion flux ratio R: 100 (no unit)
sticking probability S: 0.5 (no unit)
reactant atoms per removed atom c: 2
coverages: 0.984 and 0.968 (no unit)
saturated yields: 0.4065, 0.8264 atoms/ion
threshold for saturated surface: 17.6 eV
assumed full energy width W: 40 eV
mean roots: 9.9748, 15.9939 eV^1/2
threshold with energy modulation: 15.65 eV
threshold shift, energy offset: +8.86 eV
threshold shift, ion-free background: +2.49 eV
threshold shift, finite reactant supply: +1.57 eV
threshold shift, ion-energy modulation: -0.35 eV
largest of these shifts: energy offset
finished without a failed check
```
